**Time lag of hydrogen permeation through an oxide membrane**

For a membrane of thickness L and diffusivity D, initially empty, with inlet concentration c0 and zero outlet concentration, the amount per area that has left approaches (D c0/L)(t − L²/(6D)). The program asserts that the moment identity and the sine series agree with an independent image-source solution at several times. A finite-difference simulation gives late-line intercepts of 0.16666 at the outlet and −0.33334 at the inlet, in units of L²/D; these are asserted to match 1/6 and −1/3 within the grid error. Further assertions compare the simulated delays from saturable traps and from a gradual inlet rise with their derived formulas. For a 1000 nm SiO2 window at 400 K, with rough material values, the lag is about 1.3 s. The assumed traps lengthen it by 28 % if they stay in local equilibrium with the dissolved hydrogen, and raising the activation energy by 0.02 eV multiplies it by 1.79. The estimates for gas supply, downstream pressure, window rim and stretching are computed for the example's numbers but are not themselves asserted.

## Verification by program

```python
"""
Permeation time lag of an initially empty membrane.

Result under test: with concentration c0 held at the inlet and zero at the
outlet, the amount per area Q(t) leaving the outlet approaches
(D*c0/L)*(t - L**2/(6*D)).
L: thickness, D: diffusivity, c0: inlet concentration of H2 molecules.
Scaled variables in the tests: position x/L, time D*t/L**2,
concentration c/c0, amount per area Q/(c0*L), flux J*L/(D*c0).
Late-line intercepts are found from simulated amounts, as in an experiment.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc


# Independent solution built from image sources
def image_profile(x, time):
    n = np.arange(12)
    width = 2 * np.sqrt(time)
    return np.sum(erfc((2 * n + x) / width) - erfc((2 * n + 2 - x) / width))


def image_outlet_flux(time):
    n = np.arange(12)
    terms = np.exp(-(2 * n + 1) ** 2 / (4 * time))
    return 2 / np.sqrt(np.pi * time) * np.sum(terms)


def image_amount(time):
    return quad(image_outlet_flux, 0, time, epsabs=1e-12, epsrel=1e-11,
                limit=200)[0]


# Derived sine series
def series_profile(x, time):
    n = np.arange(1, 80)
    decay = np.exp(-(n * np.pi) ** 2 * time)
    return 1 - x - np.sum(2 / (n * np.pi) * np.sin(n * np.pi * x) * decay)


def series_amount(time):
    n = np.arange(1, 80)
    decay = np.exp(-(n * np.pi) ** 2 * time)
    return time - 1 / 6 - 2 / np.pi**2 * np.sum((-1.0) ** n / n**2 * decay)


# Finite-difference simulation, with optional traps and slow inlet rise
def simulate(times, rise=0.0, trap_ratio=0.0, binding=0.0, cells=200):
    """Return amounts that entered and left; traps are in local equilibrium."""
    h = 1 / cells

    def rates(t, y):
        c = np.zeros(cells + 1)
        c[0] = 1.0 if rise == 0 else 1 - np.exp(-t / rise)
        c[1:-1] = y[1:-1]
        flux = (c[:-1] - c[1:]) / h
        capacity = 1 + trap_ratio * binding / (1 + binding * c[1:-1]) ** 2
        dy = np.empty(cells + 1)
        dy[0] = flux[0]
        dy[1:-1] = (flux[:-1] - flux[1:]) / (h * capacity)
        dy[-1] = flux[-1]
        return dy

    start = np.zeros(cells + 1)
    start[0] = h / 2  # the inlet half-cell is filled by the sudden step
    run = solve_ivp(rates, (0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-10, lband=1, uband=1)
    assert run.success
    return run.y[0], run.y[-1]


def late_line(times, amounts):
    slope = (amounts[-1] - amounts[-2]) / (times[-1] - times[-2])
    return slope, times[-1] - amounts[-1] / slope


# Moment identity and series against the image solution
for time in (0.05, 0.1, 0.3, 1.0):
    moment = quad(lambda x: x * image_profile(x, time), 0, 1,
                  epsabs=1e-12)[0]
    left = image_amount(time)
    assert abs(left - (time - moment)) < 1e-8
    assert abs(left - series_amount(time)) < 1e-8
    for x in (0.2, 0.5, 0.9):
        assert abs(image_profile(x, time) - series_profile(x, time)) < 1e-9

# Simulated amounts and late-line intercepts (grid error about 1e-5)
sim_times = np.array([0.1, 0.3, 1.0, 4.0, 6.0])
entered, left_sim = simulate(sim_times)
for time, amount in zip(sim_times[:3], left_sim[:3]):
    assert abs(amount - series_amount(time)) < 5e-5
slope_out, lag_out = late_line(sim_times, left_sim)
slope_in, lag_in = late_line(sim_times, entered)
assert abs(slope_out - 1) < 1e-5 and abs(slope_in - 1) < 1e-5
assert abs(lag_out - 1 / 6) < 3e-5
assert abs(lag_in + 1 / 3) < 3e-5

# Worked example: rough typical values for H2 in thermal SiO2
thickness_nm = 1000.0
temperature = 400.0           # K
prefactor = 6e-4              # cm2/s
activation = 0.45             # eV
c0 = 1e17                     # molecules per cm3
pressure_torr = 100.0
diameter_mm = 1.0
k_ev = const.k / const.e
L = thickness_nm * 1e-7       # cm


def diffusivity(T, energy=activation):
    return prefactor * np.exp(-energy / (k_ev * T))


D = diffusivity(temperature)
diffusion_time = L**2 / D
lag = diffusion_time / 6
steady_flux = D * c0 / L

# Neglected effect: saturable traps
trap_density = 1e16           # H2 molecules held per cm3 when full
binding = 100.0               # K*c0
trap_ratio = trap_density / c0
_, left_trap = simulate(sim_times, trap_ratio=trap_ratio, binding=binding)
slope_trap, lag_trap = late_line(sim_times, left_trap)
trap_integral = 0.5 - ((1 + 1 / binding) * np.log(1 + binding) - 1) / binding
assert abs(slope_trap - 1) < 1e-4
assert abs((lag_trap - lag_out) - trap_ratio * trap_integral) < 2e-4
# Very strong binding approaches the full-trap limit from below
_, left_full = simulate(sim_times, trap_ratio=trap_ratio, binding=1000.0)
lag_full = late_line(sim_times, left_full)[1]
assert lag_trap < lag_full < lag_out + trap_ratio / 2 + 2e-4
assert abs(lag_full - lag_out - trap_ratio / 2) < 0.03 * trap_ratio

# Neglected effect: finite rise time of the inlet concentration
rise_s = 0.05
_, left_rise = simulate(sim_times, rise=rise_s / diffusion_time)
lag_rise = late_line(sim_times, left_rise)[1]
assert abs((lag_rise - lag_out) - rise_s / diffusion_time) < 3e-5

# Temperature error and uncertainty of the activation energy
per_kelvin = activation / (k_ev * temperature**2)
difference = np.log(diffusivity(temperature + 0.5)
                    / diffusivity(temperature - 0.5))
assert abs(difference - per_kelvin) < 1e-5
energy_error = 0.02           # eV
energy_factor = D / diffusivity(temperature, activation + energy_error)

# Gas supply, downstream pressure, rim of the window
pressure = pressure_torr * const.torr
mass = 2 * 1.008 * const.atomic_mass
impinging = pressure / np.sqrt(2 * np.pi * mass * const.k * temperature) / 1e4
area_cm2 = np.pi * (diameter_mm / 20) ** 2
volume_litre = 0.1
chamber_K = 300.0
passed = series_amount(1.0) * c0 * L * area_cm2
downstream_torr = (passed * const.k * chamber_K
                   / (volume_litre * 1e-3) / const.torr)
rim_fraction = 4 * thickness_nm * 1e-6 / diameter_mm

# Stretching: spherical cap with no built-in stress, rough silica elasticity
young, poisson = 70e9, 0.17
radius, thick_m = diameter_mm * 5e-4, thickness_nm * 1e-9


def cap_state(height):
    curvature = (radius**2 + height**2) / (2 * height)
    strain = curvature * np.arcsin(radius / curvature) / radius - 1
    return young / (1 - poisson) * strain, pressure * curvature / (2 * thick_m)


height = brentq(lambda h: cap_state(h)[0] - cap_state(h)[1], 1e-6, 1e-4)
tension = cap_state(height)[1]
thinning = 2 * poisson * tension / young

print("TESTS IN SCALED UNITS (time in L^2/D)")
print(f"simulated outlet intercept: {lag_out:.5f}; 1/6 = {1/6:.5f}")
print(f"simulated inlet intercept: {lag_in:.5f}; -1/3 = {-1/3:.5f}")
print("INPUTS (material values rough)")
print(f"thickness: {thickness_nm:.0f} nm; diameter: {diameter_mm:.1f} mm")
print(f"temperature: {temperature:.0f} K; H2: {pressure_torr:.0f} Torr")
print(f"diffusivity prefactor: {prefactor:.1e} cm2/s")
print(f"activation energy: {activation:.2f} eV")
print(f"inlet concentration c0: {c0:.1e} cm^-3")
print("RESULTS")
print(f"thermal energy kT: {k_ev*temperature:.5f} eV")
print(f"diffusivity D: {D:.3e} cm2/s")
print(f"L^2/D: {diffusion_time:.3f} s")
print(f"time lag L^2/(6D): {lag:.3f} s")
print(f"slowest decay time L^2/(pi^2 D): {diffusion_time/np.pi**2:.3f} s")
print(f"steady flux: {steady_flux:.3e} cm^-2 s^-1")
print(f"steady content c0*L/2: {c0*L/2:.3e} cm^-2")
print(f"late-line deficit c0*L/6: {c0*L/6:.3e} cm^-2")
print("TIME COURSE: flux/steady, amount, late line, tangent intercept")
for multiple in (1, 2, 3, 6):
    time = multiple / 6
    flux, amount = image_outlet_flux(time), image_amount(time)
    line = (time - 1 / 6) * c0 * L
    intercept = (time - amount / flux) * diffusion_time
    print(f"t = {multiple} lags = {multiple*lag:.3f} s: {flux:.4f}, "
          f"{amount*c0*L:.3e} cm^-2, {line:.3e} cm^-2, {intercept:.3f} s")
print("NEGLECTED EFFECTS")
print(f"trap density: {trap_density:.1e} cm^-3; K*c0: {binding:.0f}")
print(f"trap integral I: {trap_integral:.4f}")
print(f"lag with these traps, simulated: {lag_trap*diffusion_time:.3f} s")
print(f"lag increase, these traps: {100*(lag_trap/lag_out-1):.1f} %")
print(f"lag increase, full traps: {300*trap_ratio:.1f} %")
print(f"inlet rise time: {rise_s:.3f} s = {100*rise_s/lag:.1f} % of lag")
print(f"lag decrease per kelvin: {100*per_kelvin:.2f} %")
print(f"lag factor for +{energy_error:.2f} eV: {energy_factor:.2f}")
print(f"H2 impinging on inlet: {impinging:.2e} cm^-2 s^-1")
print(f"steady flux / impinging flux: {steady_flux/impinging:.1e}")
print(f"downstream volume: {volume_litre:.1f} litre at {chamber_K:.0f} K")
print(f"downstream pressure after 6 lags: {downstream_torr:.1e} Torr")
print(f"downstream / upstream pressure: {downstream_torr/pressure_torr:.1e}")
print(f"rim area within one thickness: {100*rim_fraction:.2f} %")
print(f"elastic modulus: {young/1e9:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"bulge height: {height*1e6:.1f} um; tension: {tension/1e6:.0f} MPa")
print(f"lag decrease by thinning: {200*thinning:.3f} %")
print("PASS")
```

Running it gives:

```
TESTS IN SCALED UNITS (time in L^2/D)
simulated outlet intercept: 0.16666; 1/6 = 0.16667
simulated inlet intercept: -0.33334; -1/3 = -0.33333
INPUTS (material values rough)
thickness: 1000 nm; diameter: 1.0 mm
temperature: 400 K; H2: 100 Torr
diffusivity prefactor: 6.0e-04 cm2/s
activation energy: 0.45 eV
inlet concentration c0: 1.0e+17 cm^-3
RESULTS
thermal energy kT: 0.03447 eV
diffusivity D: 1.284e-09 cm2/s
L^2/D: 7.791 s
time lag L^2/(6D): 1.299 s
slowest decay time L^2/(pi^2 D): 0.789 s
steady flux: 1.284e+12 cm^-2 s^-1
steady content c0*L/2: 5.000e+12 cm^-2
late-line deficit c0*L/6: 1.667e+12 cm^-2
TIME COURSE: flux/steady, amount, late line, tangent intercept
t = 1 lags = 1.299 s: 0.6167, 3.904e+11 cm^-2, 0.000e+00 cm^-2, 0.805 s
t = 2 lags = 2.597 s: 0.9255, 1.742e+12 cm^-2, 1.667e+12 cm^-2, 1.130 s
t = 3 lags = 3.896 s: 0.9856, 3.348e+12 cm^-2, 3.333e+12 cm^-2, 1.249 s
t = 6 lags = 7.791 s: 0.9999, 8.333e+12 cm^-2, 8.333e+12 cm^-2, 1.298 s
NEGLECTED EFFECTS
trap density: 1.0e+16 cm^-3; K*c0: 100
trap integral I: 0.4634
lag with these traps, simulated: 1.659 s
lag increase, these traps: 27.8 %
lag increase, full traps: 30.0 %
inlet rise time: 0.050 s = 3.9 % of lag
lag decrease per kelvin: 3.26 %
lag factor for +0.02 eV: 1.79
H2 impinging on inlet: 1.24e+23 cm^-2 s^-1
steady flux / impinging flux: 1.0e-11
downstream volume: 0.1 litre at 300 K
downstream pressure after 6 lags: 2.0e-08 Torr
downstream / upstream pressure: 2.0e-10
rim area within one thickness: 0.40 %
elastic modulus: 70 GPa; Poisson ratio: 0.17
bulge height: 15.5 um; tension: 54 MPa
lag decrease by thinning: 0.052 %
PASS
```
